# Resonant E1 X-ray scattering amplitude of a magnetic ion: test program

```python
"""Resonant electric-dipole (E1) X-ray scattering by a magnetic ion.

Result under test, for an ion symmetric about the unit vector m:
  f = a0 (eo*.ei) - i a1 (eo* x ei).m + a2 (eo*.m)(ei.m)
  a0 = (T[+1]+T[-1])/2,  a1 = (T[+1]-T[-1])/2,  a2 = T[0]-a0
  T[q] = 2 k^2 sum p_i |<n|r_q|i>|^2 / (E_n - E_i - omega - i Gamma/2)
ei, eo: incoming and outgoing polarization; k: wave number; p_i: population;
r_q: spherical component of r about m; Gamma: full width of the excited state.
Rydberg units: hbar = 1, electron mass = 1/2, e^2 = 2, c = 2/alpha.
Model ion: one hole in a d shell; the photon lifts a 2p electron into it.
"""
import numpy as np
from scipy.constants import fine_structure, physical_constants
from scipy.integrate import solve_ivp

E2 = 2.0
C_LIGHT = 2.0 / fine_structure
R_E = 4.0 / C_LIGHT**2
RY_EV = physical_constants["Rydberg constant times hc in eV"][0]
A0_M = physical_constants["Bohr radius"][0]

# Round model parameters, energies in Ry and length in Bohr radii
EDGE, WIDTH, RADIAL = 800.0, 0.4, 0.005
SO_CORE, SO_VALENCE = 80.0, 0.03
EXCH_VALENCE, EXCH_CORE, KT = 0.005, 0.01, 0.002

# Quadrature on the unit sphere, exact for all products used below
z_nodes, z_weights = np.polynomial.legendre.leggauss(8)
phi_nodes = 2 * np.pi * np.arange(12) / 12
zz, pp = [g.ravel() for g in np.meshgrid(z_nodes, phi_nodes, indexing="ij")]
rho = np.sqrt(1 - zz**2)
SPHERE = np.array([rho * np.cos(pp), rho * np.sin(pp), zz])
SPHERE_W = np.repeat(z_weights, 12) * 2 * np.pi / 12

EYE = np.eye(3)
LEVI = np.cross(EYE[:, None, :], EYE[None, :, :])
Z_AXIS = EYE[2]
E_Q = {1: -np.array([1, 1j, 0]) / np.sqrt(2),
       0: np.array([0, 0, 1], complex),
       -1: np.array([1, -1j, 0]) / np.sqrt(2)}


def harmonics(l):
    """Spherical harmonics on the quadrature points, m = -l ... l."""
    x, y, z = SPHERE
    s = x + 1j * y
    if l == 0:
        rows = [np.full(z.shape, np.sqrt(1 / (4 * np.pi)), complex)]
    elif l == 1:
        a = np.sqrt(3 / (8 * np.pi))
        rows = [a * s.conj(), np.sqrt(2) * a * z, -a * s]
    else:
        a = np.sqrt(15 / (32 * np.pi))
        rows = [a * s.conj()**2, 2 * a * z * s.conj(),
                np.sqrt(5 / (16 * np.pi)) * (3 * z**2 - 1),
                -2 * a * z * s, a * s**2]
    return np.array(rows)


def angular_element(l_left, function, l_right):
    left = harmonics(l_left).conj() * (SPHERE_W * function)
    return left @ harmonics(l_right).T


def angular_momentum(j):
    m = -j + np.arange(int(round(2 * j + 1)))
    up = np.diag(np.sqrt(j * (j + 1) - m[:-1] * (m[:-1] + 1)), -1)
    return np.array([(up + up.T) / 2, (up - up.T) / 2j, np.diag(m)])


SPIN = angular_momentum(0.5)
DIPOLE_PD = np.array([np.kron(angular_element(2, SPHERE[i], 1), np.eye(2))
                      for i in range(3)]) * RADIAL
CUBIC = np.kron(angular_element(2, (SPHERE**4).sum(0), 2), np.eye(2))


def shell_hamiltonian(l, spin_orbit, exchange, m):
    orbital = angular_momentum(l)
    h = sum(spin_orbit * np.kron(orbital[i], SPIN[i])
            + exchange * m[i] * np.kron(np.eye(2 * l + 1), 2 * SPIN[i])
            for i in range(3))
    return h


def solve_ion(m, scale=1.0, cubic=0.0):
    """Populations of the d hole, transition energies, <d|r_i|p>, moment."""
    hd = shell_hamiltonian(2, SO_VALENCE, scale * EXCH_VALENCE, m)
    hd = hd - SO_VALENCE * np.eye(10) + cubic * CUBIC
    hp = shell_hamiltonian(1, SO_CORE, scale * EXCH_CORE, m)
    hp = hp - (EDGE + SO_CORE / 2) * np.eye(6)
    ed, vd = np.linalg.eigh(hd)
    ep, vp = np.linalg.eigh(hp)
    # the hole prefers the highest electron level
    pop = np.exp((ed - ed.max()) / KT)
    pop /= pop.sum()
    dip = np.array([vd.conj().T @ d @ vp for d in DIPOLE_PD])
    orbital = angular_momentum(2)
    mag = sum(m[i] * (np.kron(orbital[i], np.eye(2))
                      + 2 * np.kron(np.eye(5), SPIN[i])) for i in range(3))
    moment = np.real(np.einsum("v,av,ab,bv->", pop, vd.conj(), mag, vd))
    return pop, ed[:, None] - ep[None, :], dip, moment


def direct_tensor(m, omega, scale=1.0, cubic=0.0):
    """Cartesian scattering tensor from the sum over states."""
    pop, gap, dip, _ = solve_ion(m, scale, cubic)
    weight = pop[:, None] / (gap - omega - 0.5j * WIDTH)
    k = omega / C_LIGHT
    return E2 * k**2 * np.einsum("ivc,jvc,vc->ij", dip.conj(), dip, weight)


def channel_amplitudes(omega, scale=1.0):
    """T[q] from squared spherical matrix elements, with m along z."""
    pop, gap, dip, _ = solve_ion(Z_AXIS, scale)
    k = omega / C_LIGHT
    result = {}
    for q in (1, 0, -1):
        r_q = np.einsum("i,ivc->vc", E_Q[q], dip)
        result[q] = E2 * k**2 * np.sum(
            pop[:, None] * abs(r_q)**2 / (gap - omega - 0.5j * WIDTH))
    return result


def coefficients(t):
    a0 = (t[1] + t[-1]) / 2
    return a0, (t[1] - t[-1]) / 2, t[0] - a0


def three_term(t, m, eo, ei):
    a0, a1, a2 = coefficients(t)
    return (a0 * np.vdot(eo, ei) - 1j * a1 * np.cross(np.conj(eo), ei) @ m
            + a2 * np.vdot(eo, m) * (ei @ m))


def polarization_tables(theta, m):
    """Rows: outgoing sigma, pi. Columns: incoming sigma, pi."""
    c, s = np.cos(theta), np.sin(theta)
    m1, m2, m3 = m
    charge = np.array([[1, 0], [0, np.cos(2 * theta)]])
    linear = np.array([[0, m1 * c + m3 * s],
                       [-m1 * c + m3 * s, -m2 * np.sin(2 * theta)]])
    quadratic = np.array([[m2**2, m2 * (m3 * c - m1 * s)],
                          [m2 * (m3 * c + m1 * s),
                           m3**2 * c**2 - m1**2 * s**2]])
    return charge, linear, quadratic


def polarization_vectors(theta):
    k_in = np.array([np.cos(theta), 0, np.sin(theta)])
    k_out = np.array([np.cos(theta), 0, -np.sin(theta)])
    sigma = np.cross(k_in, k_out) / np.sin(2 * theta)
    return (np.array([sigma, np.cross(k_in, sigma)]),
            np.array([sigma, np.cross(k_out, sigma)]))


rng = np.random.default_rng(4)


def random_polarization():
    v = rng.normal(size=3) + 1j * rng.normal(size=3)
    return v / np.linalg.norm(v)


# Test: time-dependent Schroedinger equation of a driven s -> p atom.
# Only the antiresonant term, below one percent here, separates the two sides.
level = np.array([39.7, 40.1, 40.3])      # q = -1, 0, +1
gamma_t, omega_t, field = 0.5, 40.1, 1e-4
dip_sp = np.array([angular_element(1, SPHERE[i], 0)[:, 0] for i in range(3)])
pol_t = random_polarization()


def schroedinger(t, y):
    e_t = field * np.real(pol_t * np.exp(-1j * omega_t * t))
    v = np.sqrt(E2) * (e_t @ dip_sp)
    dy = np.empty(4, complex)
    dy[0] = -1j * (v.conj() @ y[1:])
    dy[1:] = -1j * ((level - 0.5j * gamma_t) * y[1:] + v * y[0])
    return dy


period = 2 * np.pi / omega_t
times = 60 - period + period * np.arange(64) / 64
run = solve_ivp(schroedinger, (0, 60), np.array([1, 0, 0, 0], complex),
                method="DOP853", t_eval=times, rtol=1e-8, atol=1e-12)
assert run.success
dipole_t = -np.sqrt(E2) * 2 * np.real(run.y[0].conj()
                                      * (dip_sp.conj() @ run.y[1:]))
response = 2 * np.mean(dipole_t * np.exp(1j * omega_t * times), axis=1) / field
t_atom = {q: E2 * (1 / 3) / (level[q + 1] - omega_t - 0.5j * gamma_t)
          for q in (-1, 0, 1)}
predicted = np.array([three_term(t_atom, Z_AXIS, u, pol_t) for u in EYE])
time_error = np.linalg.norm(response - predicted) / np.linalg.norm(predicted)
assert time_error < 0.01

# Test: the radiative width makes scattering obey the optical theorem.
K = EDGE / C_LIGHT
d2 = RADIAL**2 / 3
gamma_rad = 8 / 3 * K**3 * d2
t_rad = {q: E2 * K**2 * d2 / (gamma_rad * (0.3 + 0.7 * q) - 0.5j * gamma_rad)
         for q in (-1, 0, 1)}
pol_r = random_polarization()
vec = np.array([three_term(t_rad, Z_AXIS, u, pol_r) for u in EYE])
sigma_scattered = SPHERE_W @ (np.linalg.norm(vec)**2 - abs(vec @ SPHERE)**2)
sigma_total = 4 * np.pi / K * np.imag(np.vdot(pol_r, vec))
assert abs(sigma_scattered / sigma_total - 1) < 1e-10

# Test: free-electron limit of the full dipole response, quartic well.
grid = np.linspace(-5, 5, 401)
h = grid[1] - grid[0]
well = (np.diag(2 / h**2 + grid**4) - np.eye(401, k=1) / h**2
        - np.eye(401, k=-1) / h**2)
e_w, v_w = np.linalg.eigh(well)
x2 = (v_w.T @ (grid * v_w[:, 0]))**2
e_w = e_w - e_w[0]
omega_hi = 1e5
thomson = E2 * (omega_hi / C_LIGHT)**2 * np.sum(
    x2 * 2 * e_w / (e_w**2 - omega_hi**2)) / R_E
assert abs(thomson + 1) < 0.01            # finite grid spacing

# Test: Cartesian sum over states for arbitrary m against three terms.
for omega in (EDGE - 0.5, EDGE, EDGE + 0.3):
    t_q = channel_amplitudes(omega)
    for _ in range(4):
        m = rng.normal(size=3)
        m /= np.linalg.norm(m)
        tensor = direct_tensor(m, omega)
        eo, ei = random_polarization(), random_polarization()
        size = np.linalg.norm(tensor)
        assert abs(eo.conj() @ tensor @ ei
                   - three_term(t_q, m, eo, ei)) < 1e-9 * size
        assert np.linalg.norm(direct_tensor(-m, omega) - tensor.T) < 1e-9 * size


# Test: a cubic field keeps the form only for m on a 3- or 4-fold axis.
def nonaxial_fraction(m, cubic):
    t = direct_tensor(m, EDGE, cubic=cubic)
    along = m @ t @ m
    a0 = (np.trace(t) - along) / 2
    a1 = 0.5j * np.einsum("ijk,k,ij->", LEVI, m, t)
    fit = (a0 * EYE - 1j * a1 * np.einsum("ijk,k->ij", LEVI, m)
           + (along - a0) * np.outer(m, m))
    return np.linalg.norm(t - fit) / np.linalg.norm(t)


M_EX = np.array([2, 1, 2]) / 3
CUBIC_STRENGTH = 0.1
assert nonaxial_fraction(Z_AXIS, CUBIC_STRENGTH) < 1e-9
assert nonaxial_fraction(np.ones(3) / np.sqrt(3), CUBIC_STRENGTH) < 1e-9
assert nonaxial_fraction(M_EX, 0.0) < 1e-9
nonaxial = nonaxial_fraction(M_EX, CUBIC_STRENGTH)
assert nonaxial > 1e-3

# Test: leading powers of the exchange field in the three coefficients.
zero, small, double = [np.array(coefficients(channel_amplitudes(EDGE, s)))
                       for s in (0.0, 0.02, 0.04)]
powers = np.log2(abs(double - zero) / abs(small - zero))
assert np.all(abs(powers - np.array([2, 1, 2])) < 0.03)
assert np.all(abs(zero[1:]) < 1e-9 * abs(zero[0]))

# Test: polarization tables against contraction of the direct tensor.
T = channel_amplitudes(EDGE)
A0, A1, A2 = coefficients(T)
for theta in (0.2, 0.7, 1.2):
    m = rng.normal(size=3)
    m /= np.linalg.norm(m)
    pin, pout = polarization_vectors(theta)
    ch, li, qu = polarization_tables(theta, m)
    contracted = pout @ direct_tensor(m, EDGE) @ pin.T
    assert np.allclose(contracted, A0 * ch - 1j * A1 * li + A2 * qu,
                       rtol=0, atol=1e-9 * abs(A0))

# Test: satellites of a helix with 12 ions per turn, incident sigma.
THETA = np.pi / 6
pin, pout = polarization_vectors(THETA)
turn = 2 * np.pi * np.arange(12) / 12
sites = np.array([pout @ direct_tensor(
    np.array([np.cos(p), np.sin(p), 0]), EDGE) @ pin[0] for p in turn])


def satellite(order):
    amp = np.mean(sites * np.exp(-1j * order * turn)[:, None], axis=0)
    return np.sum(abs(amp)**2) / R_E**2


first = abs(A1)**2 * np.cos(THETA)**2 / 4 / R_E**2
second = abs(A2)**2 * (1 + np.sin(THETA)**2) / 16 / R_E**2
main = abs(A0 + A2 / 2)**2 / R_E**2
for order, value in ((0, main), (1, first), (-1, first),
                     (2, second), (-2, second), (3, 0.0)):
    assert abs(satellite(order) - value) < 1e-9 * main


def show(label, value, unit):
    if np.iscomplexobj(value):
        print(f"{label}: {value.real:.4f} {value.imag:+.4f}i {unit}")
    else:
        print(f"{label}: {value:.5g} {unit}")


pop, gap, dip, moment = solve_ion(Z_AXIS)
show("edge and photon energy", EDGE, "Ry")
show("photon energy converted", EDGE * RY_EV / 1000, "keV")
show("full width Gamma", WIDTH, "Ry")
show("radial integral", RADIAL, "a0")
show("core spin-orbit constant", SO_CORE, "Ry")
show("valence spin-orbit constant", SO_VALENCE, "Ry")
show("valence exchange field", EXCH_VALENCE, "Ry")
show("core exchange field", EXCH_CORE, "Ry")
show("thermal energy kT", KT, "Ry")
show("wave number k", K, "1/a0")
show("classical electron radius r_e", R_E, "a0")
show("r_e converted", R_E * A0_M * 1e15, "fm")
print("six largest hole populations:", np.round(np.sort(pop)[::-1][:6], 4))
show("moment along m", moment, "Bohr magnetons")
for q in (1, 0, -1):
    show(f"T[{q:+d}]", T[q] / R_E, "r_e")
for q in (1, 0, -1):
    show(f"1000 F[{q:+d}]", 2000 * K * T[q] / 3, "(dimensionless)")
show("a0 charge coefficient", A0 / R_E, "r_e")
show("a1 linear coefficient", A1 / R_E, "r_e")
show("a2 quadratic coefficient", A2 / R_E, "r_e")
show("a0 at zero exchange field", zero[0] / R_E, "r_e")
show("Bragg angle theta", np.degrees(THETA), "degrees")
print("m in (U1,U2,U3):", np.round(M_EX, 5))
tables = polarization_tables(THETA, M_EX)
names = ("sigma", "pi")
for i in range(2):
    for j in range(2):
        tag = f"{names[j]}->{names[i]}'"
        print(tag, "factors charge, linear, quadratic:",
              " ".join(f"{tab[i, j]:.5f}" for tab in tables))
        amp = (A0 * tables[0][i, j] - 1j * A1 * tables[1][i, j]
               + A2 * tables[2][i, j]) / R_E
        show(tag + " amplitude", amp, "r_e")
        show(tag + " intensity", float(abs(amp)**2), "r_e^2")
show("helix main peak per site squared", main, "r_e^2")
show("helix first satellite per site squared", first, "r_e^2")
show("helix second satellite per site squared", second, "r_e^2")
print("exchange-field powers of a0 change, a1, a2:", np.round(powers, 4))
show("cubic field strength in counterexample", CUBIC_STRENGTH, "Ry")
show("part outside three-term form there", 100 * nonaxial, "percent")
show("time-propagation difference", 100 * time_error, "percent")
show("high-frequency amplitude", thomson, "r_e")
show("scattered/total cross section", sigma_scattered / sigma_total, "(ratio)")
print("OK")
```

Running it gives:

```
edge and photon energy: 800 Ry
photon energy converted: 10.885 keV
full width Gamma: 0.4 Ry
radial integral: 0.005 a0
core spin-orbit constant: 80 Ry
valence spin-orbit constant: 0.03 Ry
valence exchange field: 0.005 Ry
core exchange field: 0.01 Ry
thermal energy kT: 0.002 Ry
wave number k: 2.9189 1/a0
classical electron radius r_e: 5.3251e-05 a0
r_e converted: 2.8179 fm
six largest hole populations: [0.6061 0.246  0.0958 0.0355 0.0125 0.0041]
moment along m: 2.2807 Bohr magnetons
T[+1]: -0.2316 +12.4479i r_e
T[+0]: -0.0583 +2.9874i r_e
T[-1]: -0.0090 +0.5400i r_e
1000 F[+1]: -0.0240 +1.2899i (dimensionless)
1000 F[+0]: -0.0060 +0.3096i (dimensionless)
1000 F[-1]: -0.0009 +0.0560i (dimensionless)
a0 charge coefficient: -0.1203 +6.4940i r_e
a1 linear coefficient: -0.1113 +5.9539i r_e
a2 quadratic coefficient: 0.0620 -3.5066i r_e
a0 at zero exchange field: -0.0000 +5.3333i r_e
Bragg angle theta: 30 degrees
m in (U1,U2,U3): [0.66667 0.33333 0.66667]
sigma->sigma' factors charge, linear, quadratic: 1.00000 0.00000 0.11111
sigma->sigma' amplitude: -0.1134 +6.1044i r_e
sigma->sigma' intensity: 37.276 r_e^2
pi->sigma' factors charge, linear, quadratic: 0.00000 0.91068 0.08134
pi->sigma' amplitude: 5.4272 -0.1839i r_e
pi->sigma' intensity: 29.488 r_e^2
sigma->pi' factors charge, linear, quadratic: 0.00000 -0.24402 0.30356
sigma->pi' amplitude: -1.4341 -1.0916i r_e
sigma->pi' intensity: 3.2481 r_e^2
pi->pi' factors charge, linear, quadratic: 0.50000 -0.28868 0.22222
pi->pi' amplitude: -1.7651 +2.4356i r_e
pi->pi' intensity: 9.0479 r_e^2
helix main peak per site squared: 22.482 r_e^2
helix first satellite per site squared: 6.6491 r_e^2
helix second satellite per site squared: 0.96094 r_e^2
exchange-field powers of a0 change, a1, a2: [1.9983 0.9988 1.9983]
cubic field strength in counterexample: 0.1 Ry
part outside three-term form there: 6.087 percent
time-propagation difference: 0.36106 percent
high-frequency amplitude: -0.99978 r_e
scattered/total cross section: 1 (ratio)
OK
```
